\section*{Why a Scissors Shift Keeps Masses That Naive k.p Changes}

\section*{The question}

A band calculation gives a semiconductor gap that is too small. A quick repair moves all conduction bands up by the same energy $\Delta$. The plotted bands keep their shapes, so the effective masses read from them stay as they were. Yet a k.p sum contains the gap in its denominators. If the momentum matrix elements are kept and the larger gap is inserted, the valence states contribute less to the curvature of the conduction band and the electron becomes heavier. The states at the band edge are the same in both procedures, and so are their energies. How can the masses differ, what is missing from the sum, and which mass should be used for a real material?

\section*{The mechanism: a projector that turns with $k$}

Take one electron in a crystal with a local potential $V(\mathbf r)$, without spin-orbit coupling. Writing a Bloch function as $e^{i\mathbf k\cdot\mathbf r}u(\mathbf r)$ gives the Hamiltonian for the cell-periodic part,
\begin{equation}
H(\mathbf k)=\frac{(\mathbf p+\hbar\mathbf k)^2}{2m_0}+V(\mathbf r).
\end{equation}
Let a gap separate the valence states $v$ from the conduction states $c$ at every $\mathbf k$. The rigid scissors Hamiltonian is
\begin{equation}
H_s(\mathbf k)=H(\mathbf k)+\Delta\,P(\mathbf k),\qquad P(\mathbf k)=\sum_c|c\mathbf k\rangle\langle c\mathbf k| ,
\end{equation}
with constant $\Delta>0$. Since $P(\mathbf k)$ is built from eigenstates of $H(\mathbf k)$, the two commute. The eigenstates are unchanged, with energies $E_v(\mathbf k)$ and $E_c(\mathbf k)+\Delta$. A constant has no second derivative, so each band keeps its curvature $E''=\hbar^2/m$, and its mass.

The important feature is the argument of $P(\mathbf k)$. Away from the band edge the conduction state acquires some of the character that valence states had at the edge. The projector turns with it, so the state still receives the full shift. A k.p expansion works in the fixed basis of states at one point $\mathbf k_0$. In that basis the turning projector is an operator that depends on $\mathbf k$, and its derivatives belong in the sum.

Two coupled bands show this with elementary algebra. Leave out the free-electron term, let the edges be $\pm E/2$, and let a real coupling $hk$ connect them:
\begin{equation}
H=\begin{pmatrix}E/2&hk\\ hk&-E/2\end{pmatrix},\qquad
\varepsilon(k)=\sqrt{E^2/4+h^2k^2}.
\end{equation}
The eigenvalues are $\pm\varepsilon$. The matrix $H/\varepsilon$ is $+1$ on the upper state and $-1$ on the lower one, so $P=\tfrac12(1+H/\varepsilon)$ and
\begin{equation}
H_s=\frac{\Delta}{2}+\Big(1+\frac{\Delta}{2\varepsilon}\Big)H .
\end{equation}
For small $k$, $\varepsilon\simeq (E/2)(1+2h^2k^2/E^2)$, hence $1/\varepsilon\simeq(2/E)(1-2h^2k^2/E^2)$. To order $k^2$ the off-diagonal and upper diagonal elements are
\begin{align}
(H_s)_{cv}&=hk\Big(1+\frac{\Delta}{E}\Big),\\
(H_s)_{cc}&=\frac E2+\Delta-\frac{\Delta h^2k^2}{E^2}.
\end{align}
The shift has changed two things besides the gap: the coupling is stronger, and the upper diagonal element bends downward. Second-order perturbation theory with the gap $E+\Delta$ adds
\begin{equation}
\frac{h^2k^2(1+\Delta/E)^2}{E+\Delta}
=\frac{h^2k^2(E+\Delta)}{E^2}
=\frac{h^2k^2}{E}+\frac{\Delta h^2k^2}{E^2}.
\end{equation}
The last term cancels the downward bend. What remains is $h^2k^2/E$, with the original gap.

\section*{The formula for a full set of bands}

Let a prime or $\partial$ denote a derivative along one chosen direction of $\mathbf k$. For any smooth Hamiltonian $K(\mathbf k)$ with a normalized, nondegenerate eigenstate $|n\rangle$ of energy $\epsilon_n$, the first derivative is $\epsilon_n'=\langle n|\partial K|n\rangle$. Differentiating again gives
\begin{equation}
\epsilon_n''=\langle n|\partial^2K|n\rangle+2\,\mathrm{Re}\,\langle n|\partial K|\partial n\rangle .
\end{equation}
To find $|\partial n\rangle$, differentiate $K|n\rangle=\epsilon_n|n\rangle$ and project on another eigenstate $m$. This gives $\langle m|\partial n\rangle=\langle m|\partial K|n\rangle/(\epsilon_n-\epsilon_m)$. The component of $|\partial n\rangle$ along $|n\rangle$ is imaginary because the norm is fixed, and it drops out of the real part. Therefore
\begin{equation}
\epsilon_n''=\langle n|\partial^2K|n\rangle+2\sum_{m\ne n}\frac{|\langle m|\partial K|n\rangle|^2}{\epsilon_n-\epsilon_m}.
\label{eq:general}
\end{equation}
For $K=H$ the first term is $\hbar^2/m_0$, and the couplings are the bare momentum elements
\begin{equation}
h_{mn}=\langle m|\partial H|n\rangle=\frac{\hbar}{m_0}\langle m|p+\hbar k|n\rangle .
\end{equation}
For $K=H_s$ both $\partial P$ and $\partial^2P$ are also needed.

\textbf{First derivative.} Differentiating $[H,P]=0$ gives $[\partial H,P]+[H,\partial P]=0$. Take the element between $\langle c|$ and $|v\rangle$, with $P|v\rangle=0$, $\langle c|P=\langle c|$ and $E_{cv}=E_c-E_v>0$. The first commutator gives $-h_{cv}$ and the second gives $E_{cv}\langle c|\partial P|v\rangle$. Thus
\begin{equation}
\langle c|\partial P|v\rangle=\frac{h_{cv}}{E_{cv}},\qquad
\langle c|\partial H_s|v\rangle=h_{cv}\Big(1+\frac{\Delta}{E_{cv}}\Big).
\label{eq:first}
\end{equation}
Inside each group nothing changes. Differentiating $P^2=P$ gives $\partial P\,P+P\,\partial P=\partial P$. Between two conduction states this reads $2X=X$, and between two valence states $0=X$, so $X=0$ in both cases.

Equation (\ref{eq:first}) has a direct physical reading. The velocity operator is $(i/\hbar)[H_s,\mathbf r]$, so its interband element is the energy difference times the position element, apart from a constant factor. The states, and hence the position elements, are unchanged by the shift. The velocity must therefore grow by the ratio $(E_{cv}+\Delta)/E_{cv}$. The momentum $\mathbf p/m_0$ is no longer the velocity operator (its diagonal elements still give the band slopes), because the scissors term is nonlocal and does not commute with $\mathbf r$.

\textbf{Second derivative.} Differentiating $P^2=P$ twice gives
\begin{equation}
\partial^2P=\partial^2P\,P+2(\partial P)^2+P\,\partial^2P .
\end{equation}
For a conduction state, with $X=\langle c|\partial^2P|c\rangle$, this is $X=2X+2\langle c|(\partial P)^2|c\rangle$. For a valence state the terms containing $P$ at the edge vanish. Inserting (\ref{eq:first}),
\begin{align}
\langle c|\partial^2P|c\rangle&=-2\sum_v\frac{|h_{cv}|^2}{E_{cv}^2},\label{eq:second}\\
\langle v|\partial^2P|v\rangle&=+2\sum_c\frac{|h_{cv}|^2}{E_{cv}^2}.
\end{align}

\textbf{Cancellation.} In (\ref{eq:general}) for a conduction state, the valence part of the sum becomes
\begin{equation}
2\sum_v\frac{|h_{cv}|^2(1+\Delta/E_{cv})^2}{E_{cv}+\Delta}
=2\sum_v\frac{|h_{cv}|^2}{E_{cv}}+2\Delta\sum_v\frac{|h_{cv}|^2}{E_{cv}^2}.
\end{equation}
The last sum is removed by $\Delta$ times (\ref{eq:second}). Terms from other conduction states keep their couplings and denominators. The original curvature is recovered. For a valence state the denominators are $-(E_{cv}+\Delta)$, so both sums on the right change sign, and so does the second-derivative term; they cancel again.

At a degenerate valence edge whose linear terms vanish, the curvatures are eigenvalues of a small matrix over the multiplet. Its elements are $\langle i|\partial^2H_s|j\rangle$ plus twice the sum of products of couplings over energy denominators. All members $i,j$ share one energy, so the same cancellation holds element by element.

The derivation also shows the danger of a partial repair. If the momentum is dressed by (\ref{eq:first}) but $\hbar^2/m_0$ is kept as the diagonal term, the positive sum proportional to $\Delta$ survives. The conduction curvature is then too large, and at a band minimum, where the curvature is positive, the electron is too light.

\section*{What the naive sum describes}

The sum with bare momenta and enlarged gaps is an exact result for another Hamiltonian,
\begin{equation}
H_f(\mathbf k)=H(\mathbf k)+\Delta P(\mathbf k_0).
\end{equation}
Here the projector is frozen at the expansion point. Its derivatives vanish, while at $\mathbf k_0$ the states and energies equal those of $H_s$. Equation (\ref{eq:general}) then gives the naive sum. For a conduction state, subtracting the true scissors curvature leaves
\begin{equation}
\epsilon_f''-\epsilon_s''=2\sum_v|h_{cv}|^2\Big(\frac{1}{E_{cv}+\Delta}-\frac1{E_{cv}}\Big)
=-2\Delta\sum_v\frac{|h_{cv}|^2}{E_{cv}(E_{cv}+\Delta)} .
\label{eq:difference}
\end{equation}
This is negative whenever the state couples to a valence state. An electron of positive mass becomes heavier as long as the reduced curvature remains positive.

The reason is a loss of shift. At a small distance $q$ from $\mathbf k_0$, the original conduction state has weight
\begin{equation}
w\simeq q^2\sum_v\frac{|h_{cv}|^2}{E_{cv}^2}
\label{eq:weight}
\end{equation}
on the valence states of $\mathbf k_0$. The frozen projector does not raise that part. To first order in $\Delta$ the shift is $\Delta(1-w)$, which falls with $q$ and flattens the band. At larger $\Delta$ the state readjusts and mixes less, which replaces one factor $E_{cv}$ by $E_{cv}+\Delta$, as in (\ref{eq:difference}).

$H_f$ is a k.p model around $\mathbf k_0$, not a crystal Hamiltonian for the whole zone, since its added term does not follow the states from point to point.

\section*{The number: a crystal in the GaAs regime}

The example is a zinc-blende crystal with a local pseudopotential, rough GaAs-like form factors and a lattice constant of 0.565 nm. One form factor is tuned to give a direct gap $E=0.50$ eV at $\Gamma$, chosen to mimic the strong underestimate of a semilocal density functional, whose actual value depends on the functional, the lattice constant and spin-orbit coupling. The shift is $\Delta=0.90$ eV, so the enlarged gap is 1.40 eV. The numbers below use 137 plane waves. With 283 or 459 plane waves and the gap retuned, the electron and light-hole masses keep the digits shown, while $E_p$ defined below rises by 0.002 eV and all three heavy-hole masses by $0.0004$ to $0.0005\,m_0$, and the quoted triplet and L-valley energies move by up to 0.003 eV; the last digits of the sums belong to the smaller basis.

The conduction edge is a single state. It couples to the threefold valence edge, all at the same energy difference $E$. The lowest valence state does not contribute: it and the conduction edge are both invariant under the tetrahedral group, and a vector operator has no element between two such states. It is convenient to define
\begin{equation}
E_p=\frac{2m_0}{\hbar^2}\sum_v|h_{cv}|^2=17.945\ \text{eV}.
\end{equation}
Divided by $\hbar^2/m_0$, the curvature is $m_0/m$. The free-electron term contributes 1 and the higher conduction states contribute $-0.051$. For the original bands,
\begin{equation}
\frac{m_0}{m}=1-0.051+\frac{17.945}{0.50}=36.84,\qquad m=0.0271\,m_0 .
\end{equation}
The naive sum changes only the denominator:
\begin{equation}
\frac{m_0}{m}=1-0.051+\frac{17.945}{1.40}=13.77,\qquad m=0.0726\,m_0 .
\end{equation}
It predicts an electron 2.68 times heavier. Dressing the momentum by $1+0.90/0.50=2.8$ multiplies the last term by $2.8^2$:
\begin{equation}
\frac{m_0}{m}=1-0.051+\frac{17.945\times1.40}{0.50^2}=101.4,\qquad m=0.0099\,m_0 .
\end{equation}
This partial repair misses by a factor of 2.75 in the other direction. The second-derivative term is
\begin{equation}
-\frac{\Delta E_p}{E^2}=-\frac{0.90\times17.945}{0.50^2}=-64.60,
\end{equation}
and $101.44-64.60=36.84$ restores the original mass.

These formulas were tested against curvatures obtained by diagonalizing the Hamiltonians near $\Gamma$. To keep the test independent of the perturbation sums, the turning projector was built as $\tfrac12[1+\mathrm{sign}(H-\mu)]$, with $\mu$ in the gap, without using eigenvectors. The scissors curvature is 36.838 and the frozen-projector curvature is 13.766, as the two sums require. At the general point $(2\pi/a)(0.30,0.17,0.08)$, the scissors shift changes $m_0/m$ along $x$ of the six lowest bands by no more than about $5\times10^{-7}$.

The holes behave in the same way. Along $[100]$ the scissors shift leaves the light-hole mass at $0.0275\,m_0$ and the heavy-hole mass at $0.486\,m_0$. The frozen projector gives $0.0762\,m_0$ and $0.639\,m_0$. The heavy hole changes less because $p_x$ does not connect its $y$- and $z$-like states to the conduction edge: a half-turn about $x$ reverses those states but neither $p_x$ nor the edge state. They couple only to higher conduction states, with larger denominators.

\section*{Which mass belongs to a material?}

The cancellation proves a property of the scissors model. It does not prove that a real correction to the gap preserves the mass. A useful contrast is to open the same gap with a local potential. Retuning the same form factor until the gap is 1.40 eV gives $m=0.0715\,m_0$, close to the naive 0.0726. The gap has grown by a factor of 2.8, while $E_p$ has moved only from 17.9 to 18.2 eV. For this change of potential the coupling across the fundamental gap is nearly unmodified, and the electron really becomes heavier. The light hole follows ($0.074\,m_0$ against the naive 0.076), but the heavy hole does not: the local potential gives $0.454\,m_0$, below the starting 0.486 and far from the naive 0.639. The heavy hole couples only to higher conduction states, and the retuning moves the lowest conduction triplet from 4.61 to 4.44 eV above the valence top instead of raising it by $\Delta$. This smaller denominator alone gives $0.461\,m_0$; the remainder comes from a squared coupling to the triplet that is about 1\% larger.

For a general correction that adds an energy $D(k)$ to the conduction band, the curvature changes by $D''$. Rigidity means $D''=0$, and a small departure from it matters. Consider $10^{17}$ electrons per cm$^3$ in a spin-degenerate band at zero temperature. The Fermi wave vector is
\begin{equation}
k_F=(3\pi^2n)^{1/3}=(3\pi^2\times10^{-4}\ \text{nm}^{-3})^{1/3}=0.144\ \text{nm}^{-1},
\end{equation}
about 1.3\% of $2\pi/a$. Between $\Gamma$ and $k_F$ the scissors band rises by 27.5 meV, the band of the local potential by 10.9 meV. The effective shift therefore falls by 16.6 meV, which is 1.8\% of 0.90 eV. This small variation accompanies a change of the edge mass by a factor of 2.6. Over the occupied states a shift may look rigid on the scale of the gap and still be far from rigid for the mass. Farther out this local correction is not rigid at all: measured from the valence top it is about 0.4 eV at L and 0.1 eV at X.

The same point shows why the loss of shift in the frozen model must be treated beyond first order. The valence weight at $k_F$ is 4.8\%; the leading law (\ref{eq:weight}) would give 5.6\%. Multiplying the actual weight by $\Delta$ predicts a loss of 43 meV, but the frozen band rises by 10.7 meV and so has lost only 16.7 meV. Here $\Delta$ exceeds the original gap, and the readjustment of the state is large.

The choice of mass reaches device quantities. In a parabolic band at 300 K the effective density of states is
\begin{equation}
N_c=2\left(\frac{m k_BT}{2\pi\hbar^2}\right)^{3/2}.
\end{equation}
It is $1.1\times10^{17}$ cm$^{-3}$ with the scissors mass and $4.9\times10^{17}$ cm$^{-3}$ with the naive mass. At the chosen doping, the first describes a partly degenerate electron gas and the second a much more dilute one relative to $N_c$. The parabolic formula is only approximate here: the computed nonparabolic bands give about $1.4\times10^{17}$ and $5.3\times10^{17}$ cm$^{-3}$, with the Fermi level about $0.1\,k_BT$ and $1.6\,k_BT$ below the band edge.

Real GaAs has a room-temperature gap of roughly 1.4 eV and an electron mass of roughly $0.07\,m_0$. The naive estimate lies near that value and the scissors mass is too small by more than a factor of two. The agreement should not be read as precision. The model's $E_p$ is below the rough 20 to 30 eV used in k.p models of GaAs, and the L valley of the starting potential, which the rigid shift leaves in place, lies 0.74 eV above $\Gamma$ (0.73 eV in a larger basis), well above the roughly 0.3 eV of the real crystal; the potential retuned to the 1.40 eV gap puts it at 0.27 eV. With a rough spin-orbit splitting of 0.34 eV, a k.p estimate at fixed gap raises the scissors mass by 15\% and the naive one by 6.5\%. Nonparabolicity raises the scissors mass $\hbar k/v$ at $k_F$ by 11 to 12\% over its edge value, depending on direction. Polaron dressing, estimated with rough GaAs dielectric data, adds less than 1\% to the scissors mass. A gap larger by 0.1 eV, roughly the change on cooling from room temperature, raises the naive mass by 6.6\%. Each of these last four effects is much smaller than the difference between a rigid and a $k$-dependent correction.

\section*{Using the result}

If the Hamiltonian is meant to be a rigid scissors model, the simplest correct k.p sum uses the original gaps and the original momenta. An expansion of $H_s$ with the enlarged gap needs both the dressed couplings (\ref{eq:first}) and the second-derivative term (\ref{eq:second}). For the curvature alone, scaling each $h_{cv}$ by $\sqrt{1+\Delta/E_{cv}}$ and keeping $\hbar^2/m_0$ is an equivalent shortcut, since $|h_{cv}|^2(1+\Delta/E_{cv})/(E_{cv}+\Delta)=|h_{cv}|^2/E_{cv}$. If the aim is the mass of a material whose starting gap is badly wrong, neither bookkeeping supplies the missing physics. One needs the $k$-dependence of the correction: either corrected energies at several nearby $k$ points, resolved finely enough to show how the correction varies, or the first and second $k$-derivatives of the correction operator at the edge, for use in (\ref{eq:general}); a shift computed at $\Gamma$ alone cannot determine the mass.

Two conditions limit the derivation. The groups must stay separated: if they touch, $P(\mathbf k)$ is not smooth there and the factors $1/E_{cv}^2$ diverge. This matters when the starting calculation closes or inverts the gap. Locality of the original potential is less essential. With a nonlocal pseudopotential, $h_{mn}$ must be the full element of $\partial H$, and $\hbar^2/m_0$ is replaced by $\langle n|\partial^2H|n\rangle$. The projector identities, and hence the cancellation, remain the same. The numerical output lists the main values used here.

\section*{Values computed for the example and the checks}
\begin{verbatim}
lattice constant (rough GaAs): 0.565 nm; plane waves: 137
symmetric form factors (Ry), |G|^2=3,11: -0.23 0.06
antisymmetric (Ry), |G|^2=3,4,11: 0.07 0.05 0.01
tuned symmetric form factor, |G|^2=8: -0.01084 Ry
hbar^2/m0: 0.07620 eV nm^2
starting gap: 0.50 eV; scissors shift: 0.90 eV
enlarged gap: 1.40 eV
smallest direct gap on coarse mesh: 0.500 eV
conduction L minus Gamma: 0.737 eV
conduction X minus Gamma: 1.179 eV
momentum energy Ep = 2 sum|h|^2 m0/hbar^2: 17.945 eV
-- ledger of m0/m at the conduction edge (free term = 1)
remote conduction states: -0.051
valence sum, original gap: 35.889
valence sum, bare momentum, enlarged gap: 12.818
valence sum, dressed momentum, enlarged gap: 100.490
second-derivative term of scissors: -64.600
momentum dressing factor: 2.800
-- m0/m and electron mass m/m0
original bands, curvature: 36.838; 0.02715
scissors, curvature: 36.838; 0.02715
scissors, complete k.p sum: 36.838; 0.02715
naive k.p sum: 13.766; 0.07264
frozen projector, curvature: 13.766; 0.07264
dressed momentum only: 101.438; 0.00986
local potential, enlarged gap: 13.978; 0.07154
naive over scissors mass: 2.676
local model: form factor 0.00943 Ry, Ep 18.236 eV
-- hole masses along [100], m/m0: original, scissors, frozen
light hole: 0.02752, 0.02752, 0.07624
heavy hole: 0.48606, 0.48606, 0.63926
largest change of m0/m, 5 bands at Gamma: 1.3e-07
largest change of m0/m, 6 bands, general k: 5.0e-07
-- doped example: 1e+17 cm^-3, kF = 0.1436 1/nm
valence weight at kF in frozen basis: 4.82 %
band rise to kF, scissors: 27.45 meV
band rise to kF, frozen projector: 10.74 meV
band rise to kF, local potential: 10.90 meV
Nc at 300 K, scissors mass: 1.122e+17 cm^-3
Nc at 300 K, naive mass: 4.913e+17 cm^-3
-- neglected effects (rough GaAs inputs)
kT at 300 K: 25.85 meV
nonparabolic mass hbar k/v at kF: 0.03009 m0, 10.8 % up
spin-orbit 0.34 eV, scissors mass: 15.1 %
spin-orbit 0.34 eV, naive mass: 6.5 %
polaron: eps 11, 13; phonon 36 meV; alpha 0.0448; mass +0.75 %
gap larger by 0.1 eV when cold, naive mass: 6.6 %
\end{verbatim}
